**First moment of the displacement response: numerical tests**

The program tests the rule \(\int(dw/\pi)\,w\,\chi''_{ab}(w)=\delta_{ab}\hbar^2/m_a\), where \(\chi''_{ab}\) is the imaginary part of the displacement of coordinate \(a\) per unit force on coordinate \(b\), \(w\) is energy and \(m_a\) is mass. It diagonalizes a double well and a model of two bonded germanium atoms, and asserts that the sums over levels agree with the rule. It also asserts the third-moment formula, the velocity after an impulse, the virial value of the kinetic energy, and the moments of two line shapes. For the germanium model the output shows 597.2 and 550.0 meV pm² at 10, 300 and 600 K, while the share of the moment above 45 meV grows from 0.14 to 0.44 per cent. Two cases mark the limits of the rule: a tunnelling doublet alone keeps 6.6 per cent of the moment, and a position-dependent mass makes the moment depend on temperature. The last lines of output give rough estimates of the effects of electron mass, isotope mixture, transverse motion and bond rupture. The back-bond line among them counts the quartic term alone and does not give the net effect of back-bond anharmonicity: with full Morse back bonds of true length, the back-bond stiffness falls by about 4 per cent at 600 K.

## Program and output

```python
# Result under test: for H = sum p_a^2/(2 m_a) + V(x), in any stationary state,
#   integral dw/pi  w chi''_ab(w) = delta_ab hbar^2/m_a ,   w = hbar*omega,
# where chi'' is the imaginary part of the displacement response to a force.
# Symbols: h_a = hbar^2/m_a (meV pm^2), x_a displacement (pm), energies in meV,
# r = x2 - x1 bond stretch, R centre of mass, P_n populations, E_n levels.
# chi''_ab(w) = pi sum_nm (P_n-P_m) xa_nm xb_mn delta(w - (E_m-E_n)).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

meV = sc.e * 1e-3
pm = 1e-12
kB = sc.k / meV


def inverse_inertia(mass_kg):
    return sc.hbar**2 / mass_kg / (meV * pm**2)


def differences(levels, populations):
    gap = levels[None, :] - levels[:, None]
    drop = populations[:, None] - populations[None, :]
    return gap, drop


def thermal(levels, kT):
    weights = np.exp(-(levels - levels[0]) / kT)
    return weights / weights.sum()


# ---------- dimensionless double well, hbar = m = 1, oscillator basis ----------
n_big, n_keep = 160, 120
lower = np.diag(np.sqrt(np.arange(1, n_big)), 1)
X_big = (lower + lower.T) / np.sqrt(2)
A_big = (lower.T - lower) / np.sqrt(2)          # momentum = i * A_big
X2_big = X_big @ X_big
one = np.eye(n_big)
V_big = (X2_big - 4 * one) @ (X2_big - 4 * one) / 4
X = X_big[:n_keep, :n_keep]


def well_states(inverse_mass_big):
    H = (-A_big @ inverse_mass_big @ A_big / 2 + V_big)[:n_keep, :n_keep]
    E, C = np.linalg.eigh((H + H.T) / 2)
    return E, C, C.T @ X @ C


E_w, C_w, x_w = well_states(one)
rng = np.random.default_rng(4)
odd_populations = np.zeros(n_keep)
odd_populations[:20] = rng.random(20)
odd_populations /= odd_populations.sum()
well_moments = []
for pops in (thermal(E_w, 0.2), thermal(E_w, 2.0), odd_populations):
    gap, drop = differences(E_w, pops)
    well_moments.append(np.sum(drop * gap * x_w**2))
assert np.allclose(well_moments, 1, atol=1e-6)
doublet_share = 2 * (E_w[1] - E_w[0]) * x_w[0, 1]**2
assert doublet_share < 0.5

# Impulse J on a thermal state: the mean velocity just afterwards must be J/m.
J, dt = 0.7, 1e-3
xe, xv = np.linalg.eigh(X)
kick = C_w.T @ ((xv * np.exp(1j * J * xe)) @ xv.T) @ C_w
rho_kicked = kick @ np.diag(thermal(E_w, 2.0)) @ kick.conj().T


def mean_position(t):
    phase = np.exp(1j * E_w * t)
    x_t = phase[:, None] * x_w * phase.conj()[None, :]
    return np.trace(rho_kicked @ x_t).real


kick_velocity = (mean_position(dt) - mean_position(-dt)) / (2 * dt)
assert abs(kick_velocity / J - 1) < 1e-4        # finite-difference error

# Position-dependent inverse mass g(x): moment becomes the state average of g.
g_big = one + 0.3 * X2_big
E_g, C_g, x_g = well_states(g_big)
g_states = C_g.T @ g_big[:n_keep, :n_keep] @ C_g
g_moments = []
for kT in (0.2, 2.0):
    pops = thermal(E_g, kT)
    gap, drop = differences(E_g, pops)
    moment = np.sum(drop * gap * x_g**2)
    assert abs(moment / np.sum(pops * np.diag(g_states)) - 1) < 1e-5
    g_moments.append(moment)
assert abs(g_moments[1] - g_moments[0]) > 1e-3

# ---------- two germanium atoms joined by a Morse bond ----------
m1, m2 = 70 * sc.atomic_mass, 76 * sc.atomic_mass
depth, a, bond_length = 2000.0, 0.015, 245.0    # meV, 1/pm, pm
f_bond = 2 * depth * a**2
k_back = 3 * f_bond / 9                         # three bonds, cos^2 = 1/9 each
M = m1 + m2
s1, s2 = -m2 / M, m1 / M                        # x_a = R + s_a r
h1, h2 = inverse_inertia(m1), inverse_inertia(m2)
hM, h_mu = inverse_inertia(M), inverse_inertia(m1 * m2 / M)
h = np.array([h1, h2])
K = np.array([[k_back + f_bond, -f_bond], [-f_bond, k_back + f_bond]])
mode_energy = np.sqrt(np.linalg.eigvalsh(np.sqrt(np.outer(h, h)) * K))

# Stretch motion on a grid (sinc functions).
dr = 0.8
r = np.arange(-70, 150, dr)
step = np.arange(len(r))[:, None] - np.arange(len(r))[None, :]
safe = np.where(step == 0, 1, step)
second = np.where(step == 0, np.pi**2 / 3, 2 * (-1.0)**step / safe**2) / dr**2
ex = np.exp(-a * r)
k_r = k_back * (s1**2 + s2**2)
V_r = depth * (1 - ex)**2 + k_r * r**2 / 2
slope = 2 * depth * a * (ex - ex**2)
curvature = 2 * depth * a**2 * (2 * ex**2 - ex)
e_r, c_r = np.linalg.eigh(h_mu / 2 * second + np.diag(V_r))
cut = 1000.0
c_r = c_r[:, e_r < cut]
e_r = e_r[e_r < cut]


def on_r(values):
    return c_r.T @ (values[:, None] * c_r)


# Centre-of-mass motion: harmonic levels of stiffness 2*k_back.
w_R = np.sqrt(hM * 2 * k_back)
n_R = 100
R_op = np.diag(np.sqrt(np.arange(1, n_R) * hM / (2 * w_R)), 1)
R_op = R_op + R_op.T
R2_op = R_op @ R_op
e_R = w_R * (np.arange(n_R) + 0.5)
I, L = np.nonzero(e_R[:, None] + e_r[None, :] < cut)
assert I.max() < n_R - 3
id_R, id_r = np.eye(n_R), np.eye(len(e_r))


def product(op_R, op_r):
    return op_R[np.ix_(I, I)] * op_r[np.ix_(L, L)]


r_op = on_r(r)
Rr = product(R_op, r_op)
H = np.diag(e_R[I] + e_r[L]) + k_back * (s1 + s2) * Rr
E, C = np.linalg.eigh(H)
R_full, r_full = product(R_op, id_r), product(id_R, r_op)
x = [C.T @ (R_full + s * r_full) @ C for s in (s1, s2)]
curv_full = product(id_R, on_r(curvature))
x1_squared = (product(R2_op, id_r) + 2 * s1 * Rr
              + s1**2 * product(id_R, on_r(r**2)))
virial = (k_back * x1_squared - product(R_op, on_r(slope))
          - s1 * product(id_R, on_r(r * slope)))

window = 45.0
rows = []
for T in (10.0, 300.0, 600.0):
    kT = kB * T
    pops = thermal(E, kT)
    gap, drop = differences(E, pops)
    first = np.array([[np.sum(drop * gap * xa * xb) for xb in x] for xa in x])
    third = np.array([[np.sum(drop * gap**3 * xa * xb) for xb in x] for xa in x])
    rho = (C * pops) @ C.T
    bond_curv = np.sum(rho * curv_full)
    static = np.array([[k_back + bond_curv, -bond_curv],
                       [-bond_curv, k_back + bond_curv]])
    # Tolerances reflect the finite energy cutoff of the basis at 600 K.
    assert np.max(np.abs(first - np.diag(h))) / h1 < 1e-4
    assert np.max(np.abs(third / np.outer(h, h) - static)) < 1e-3 * static[0, 0]
    terms = drop * gap * x[0]**2
    assert terms.min() > -1e-9 * h1
    above = np.sum(terms[np.abs(gap) > window]) / first[0, 0]
    th = np.tanh(gap / (2 * kT))
    th[th == 0] = 1.0
    mv2 = 0.5 * np.sum(drop / th * gap**2 * x[0]**2) / h1
    assert abs(mv2 / np.sum(rho * virial) - 1) < 1e-3
    if T == 300.0:                              # tail on the imaginary axis
        nu = 1000.0
        chi_nu = np.sum(terms / (gap**2 + nu**2))
        tail = (h1 - nu**2 * chi_nu) * nu**2
        assert abs(tail / (h1**2 * static[0, 0]) - 1) < 0.02
    rows.append(dict(T=T, kT=kT, first=first, curv=third[0, 0] / h1**2,
                     above=above, ratio=mv2 / kT,
                     stretch=np.sum(rho * r_full),
                     msd=np.sum(rho * x1_squared)))
assert rows[2]["above"] > 1.5 * rows[0]["above"]
assert all(row["ratio"] > 1 for row in rows)

# ---------- line shapes used in fits ----------
w_h = np.sqrt(h_mu * (f_bond + k_r))
w_p = e_r[1] - e_r[0]


def first_moment(shape, peak):
    low = quad(lambda w: w * shape(w), 0, 2 * peak, points=[peak], limit=300)[0]
    high = quad(lambda w: w * shape(w), 2 * peak, np.inf, limit=300)[0]
    return 2 / np.pi * (low + high)


damped = []
for width in (3.0, 15.0):
    damped.append(first_moment(
        lambda w: width * w / ((w_h**2 - w**2)**2 + (width * w)**2), w_h))
assert np.allclose(damped, 1, atol=1e-5)
half = 1.5
pair_sum = first_moment(
    lambda w: (half / ((w - w_p)**2 + half**2)
               - half / ((w + w_p)**2 + half**2)) / (2 * w_h), w_p)
assert abs(pair_sum - w_p / w_h) < 1e-5

# ---------- sizes of neglected effects ----------
# Electrons as one mass bound to the nucleus: weight in the phonon line.
m_el = 32 * sc.m_e
m_nuc = m1 - m_el
hn, he = inverse_inertia(m_nuc), inverse_inertia(m_el)
electron_energy = 5000.0
k_el = electron_energy**2 / he
k_site = 4 * f_bond / 3
K_el = np.array([[k_el + k_site, -k_el], [-k_el, k_el]])
root = np.sqrt(np.array([hn, he]))
_, vec = np.linalg.eigh(np.outer(root, root) * K_el)
phonon_weight = hn * vec[0, 0]**2
assert abs(phonon_weight / h1 - 1) < 1e-6
electron_excess = hn / phonon_weight - 1

numbers = np.array([70, 72, 73, 74, 76])
shares = np.array([0.21, 0.27, 0.08, 0.36, 0.08])
assert abs(shares.sum() - 1) < 1e-12
isotope_excess = (shares @ (1 / numbers)) * (shares @ numbers) - 1

hot = rows[2]
transverse = 0.0
for ha in h:
    w_site = np.sqrt(ha * k_site)
    transverse += 2 * w_site / (2 * k_site) / np.tanh(w_site / (2 * hot["kT"]))
side_stretch = transverse / (2 * bond_length)
side_softening = 3 * a * side_stretch
back_change = 3.5 * a**2 * hot["msd"] / 9
rupture = np.exp(-depth / hot["kT"])

# ---------- printed numbers ----------
print(f"atom masses: {m1/sc.atomic_mass:.0f} and {m2/sc.atomic_mass:.0f} u")
print(f"Morse depth: {depth:.0f} meV; range parameter: {a:.3f} 1/pm")
print(f"bond length: {bond_length:.0f} pm")
print(f"bond stiffness: {f_bond:.3f} meV/pm^2")
print(f"back-bond tether stiffness: {k_back:.3f} meV/pm^2")
print(f"harmonic curvature seen by one atom: {K[0,0]:.4f} meV/pm^2")
print(f"harmonic mode energies: {mode_energy[0]:.2f}, {mode_energy[1]:.2f} meV")
print(f"basis: {len(E)} states below {cut:.0f} meV")
print(f"hbar^2/m, atom 1: {h1:.3f} meV pm^2; atom 2: {h2:.3f} meV pm^2")
for row in rows:
    F = row["first"]
    print(f"--- T = {row['T']:.0f} K, kT = {row['kT']:.3f} meV")
    print(f"first moment 11: {F[0,0]:.3f} meV pm^2")
    print(f"first moment 22: {F[1,1]:.3f} meV pm^2")
    print(f"first moment 12, size below: {max(abs(F[0,1]), 1e-6):.1e} meV pm^2")
    print(f"mean curvature from third moment: {row['curv']:.5f} meV/pm^2")
    print(f"share of first moment above {window:.0f} meV: {100*row['above']:.3f} %")
    print(f"m<v^2>/kT, atom 1: {row['ratio']:.4f}")
    print(f"mean bond stretch: {row['stretch']:.3f} pm")
    print(f"rms displacement, atom 1: {np.sqrt(row['msd']):.2f} pm")
si_value = hot["first"][0, 0] * meV * pm**2 / sc.hbar**2
print(f"first moment 11 at 600 K as 1/m: {si_value:.4e} 1/kg")
print("--- line shapes (moment divided by hbar^2/m)")
print(f"damped oscillator, widths 3 and 15 meV: {damped[0]:.6f}, {damped[1]:.6f}")
print(f"stretch energy, harmonic and anharmonic: {w_h:.3f}, {w_p:.3f} meV")
print(f"Lorentzian pair with harmonic prefactor: {pair_sum:.5f}")
print("--- double well (hbar = m = 1)")
print("first moments, kT=0.2, kT=2, non-thermal: "
      + ", ".join(f"{v:.6f}" for v in well_moments))
print(f"tunnel splitting: {E_w[1]-E_w[0]:.5f}; doublet share: {doublet_share:.4f}")
print(f"velocity after impulse {J}: {kick_velocity:.5f}")
print(f"variable mass, kT=0.2 and 2: {g_moments[0]:.4f}, {g_moments[1]:.4f}")
print("--- neglected effects (last four at 600 K)")
print(f"nuclear instead of atomic mass: {100*electron_excess:.4f} %")
print(f"natural isotope mixture, <1/m><m>-1: {100*isotope_excess:.4f} %")
print(f"bond stretch from transverse motion: {side_stretch:.3f} pm")
print(f"bond softening from that stretch: {100*side_softening:.2f} %")
print(f"back-bond stiffness change, quartic term: {100*back_change:.2f} %")
print(f"Boltzmann factor for bond rupture: {rupture:.1e}")
print("done: every assertion held")
```

It prints:

```
atom masses: 70 and 76 u
Morse depth: 2000 meV; range parameter: 0.015 1/pm
bond length: 245 pm
bond stiffness: 0.900 meV/pm^2
back-bond tether stiffness: 0.300 meV/pm^2
harmonic curvature seen by one atom: 1.2000 meV/pm^2
harmonic mode energies: 13.10, 34.71 meV
basis: 1150 states below 1000 meV
hbar^2/m, atom 1: 597.166 meV pm^2; atom 2: 550.021 meV pm^2
--- T = 10 K, kT = 0.862 meV
first moment 11: 597.166 meV pm^2
first moment 22: 550.021 meV pm^2
first moment 12, size below: 1.0e-06 meV pm^2
mean curvature from third moment: 1.19881 meV/pm^2
share of first moment above 45 meV: 0.142 %
m<v^2>/kT, atom 1: 14.1954
mean bond stretch: 0.319 pm
rms displacement, atom 1: 3.92 pm
--- T = 300 K, kT = 25.852 meV
first moment 11: 597.166 meV pm^2
first moment 22: 550.021 meV pm^2
first moment 12, size below: 1.0e-06 meV pm^2
mean curvature from third moment: 1.19797 meV/pm^2
share of first moment above 45 meV: 0.244 %
m<v^2>/kT, atom 1: 1.0868
mean bond stretch: 0.548 pm
rms displacement, atom 1: 7.16 pm
--- T = 600 K, kT = 51.704 meV
first moment 11: 597.165 meV pm^2
first moment 22: 550.020 meV pm^2
first moment 12, size below: 7.5e-05 meV pm^2
mean curvature from third moment: 1.19635 meV/pm^2
share of first moment above 45 meV: 0.442 %
m<v^2>/kT, atom 1: 1.0221
mean bond stretch: 1.001 pm
rms displacement, atom 1: 10.01 pm
first moment 11 at 600 K as 1/m: 8.6031e+24 1/kg
--- line shapes (moment divided by hbar^2/m)
damped oscillator, widths 3 and 15 meV: 1.000000, 1.000000
stretch energy, harmonic and anharmonic: 34.711, 34.550 meV
Lorentzian pair with harmonic prefactor: 0.99536
--- double well (hbar = m = 1)
first moments, kT=0.2, kT=2, non-thermal: 1.000000, 1.000000, 1.000000
tunnel splitting: 0.00972; doublet share: 0.0660
velocity after impulse 0.7: 0.70000
variable mass, kT=0.2 and 2: 1.9438, 1.8668
--- neglected effects (last four at 600 K)
nuclear instead of atomic mass: 0.0251 %
natural isotope mixture, <1/m><m>-1: 0.0598 %
bond stretch from transverse motion: 0.359 pm
bond softening from that stretch: 1.62 %
back-bond stiffness change, quartic term: 0.88 %
Boltzmann factor for bond rupture: 1.6e-17
done: every assertion held
```
